# Electrode Width and Mobility in Unpatterned Oxide Thin-Film Transistors: a numerical check

```python
"""
Result under test: on a large uniformly gated film, two rectangular electrodes
(width W, depth D along the current, gap L) carry the drain current
    I = mu*C*S*[(VG-VT)*VD - VD**2/2],   S = K(k')/K(k) > W/L,
so the usual formula with W/L overestimates mobility by F = S*L/W.
K: complete elliptic integral; k = 1/d, with d from a Schwarz-Christoffel map.
mu: mobility; C: gate capacitance per area; VG, VT, VD: gate, threshold and
drain voltages. Lengths in the geometry are in micrometres.
The independent side is a finite-volume solution of the film equation.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares, brentq
from scipy.integrate import quad
from scipy.special import ellipk, ellipkm1, ellipkinc
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(300)


def side_integrals(p):
    """Unscaled lengths of half gap, inner side, top and outer side."""
    b = 1 + np.exp(p[0])
    c = b * (1 + np.exp(p[1]))
    d = c * (1 + np.exp(p[2]))
    quarter = np.pi / 4 * (GAUSS_X + 1)
    wq = np.pi / 4 * GAUSS_W
    full, wf = 2 * quarter, 2 * wq
    t = np.sin(quarter)
    gap = np.sum(wq * np.sqrt((b*b - t*t) * (c*c - t*t) / (d*d - t*t)))
    U = np.arccosh(b)
    u = U * np.cos(quarter)
    t = np.cosh(u)
    b2_minus_t2 = np.sinh(2 * U * np.sin(quarter / 2)**2) * np.sinh(U + u)
    inner = np.sum(wq * U * np.sin(quarter)
                   * np.sqrt(b2_minus_t2 * (c*c - t*t) / (d*d - t*t)))
    half = (c - b) / 2
    t = b + 2 * half * np.sin(full / 2)**2
    top = np.sum(wf * half**2 * np.sin(full)**2
                 * np.sqrt((t + b) * (t + c) / ((t*t - 1) * (d*d - t*t))))
    t = c + (d - c) * np.sin(full / 2)**2
    outer = np.sum(wf * (d - c) * np.sin(full / 2)**2
                   * np.sqrt((t*t - b*b) * (t + c) / ((t*t - 1) * (d + t))))
    return gap, inner, top, outer, b, c, d


def solve_map(W, L, D):
    """Return S and the map data for the given electrodes."""
    def mismatch(p):
        gap, inner, top, outer = side_integrals(p)[:4]
        return np.log([inner / gap * L / W, top / gap * L / (2 * D),
                       outer / inner])
    guess = [np.pi * W / (2 * L), np.log(2 * D / W), np.log(W / (np.pi * D))]
    fit = least_squares(mismatch, guess, xtol=1e-14, ftol=1e-14, gtol=1e-14)
    assert np.max(np.abs(fit.fun)) < 1e-8, "map parameters not found"
    gap, _, _, _, b, c, d = side_integrals(fit.x)
    return ellipkm1(1 / d**2) / ellipk(1 / d**2), (gap, b, c, d)


def midline_share(W, L, data):
    """Share of the current crossing the midline at |y| < W/2."""
    gap, b, c, d = data

    def height(v):
        def f(q):
            s2 = np.sinh(q)**2
            return np.sqrt((b*b + s2) * (c*c + s2) / (d*d + s2))
        return L / 2 / gap * quad(f, 0, v, limit=200)[0]
    v = brentq(lambda q: height(q) - W / 2, 1e-6, np.arcsinh(10 * d))
    m = 1 - 1 / d**2
    return ellipkinc(np.arctan(np.sinh(v)), m) / ellipkm1(1 / d**2)


def overlap(edges, lo, hi):
    return np.clip(np.minimum(edges[1:], hi) - np.maximum(edges[:-1], lo),
                   0, None)


def film_solution(W, L, D, overhang=20000.0, refine=1, transfer=None,
                  overdrive=None, VD=1.0):
    """Finite-volume film solution on the half y > 0.
    Returns total current / (sheet conductance unit) and midline share.
    With overdrive given, local conductance is overdrive - V (nonlinear);
    otherwise it is 1. transfer: contact transfer length, None = ideal."""
    def outward(n):
        u = np.linspace(0, 1, n + 1)[1:]
        return 2 * (np.exp(np.log(1 + overhang / 2) * u) - 1)
    ug = np.linspace(0, 1, 24 * refine + 1)
    ue = np.linspace(0, 1, 40 * refine + 1)[1:]
    xh = np.concatenate([L / 2 * (1 - (1 - ug)**2),
                         L / 2 + D * np.sin(np.pi * ue / 2)**2,
                         L / 2 + D + outward(40 * refine)])
    x = np.concatenate([-xh[:0:-1], xh])
    y = np.concatenate([W / 2 * (1 - (1 - ug)**2),
                        W / 2 + outward(40 * refine)])
    nx, ny = len(x), len(y)
    ex = np.concatenate([[x[0]], (x[1:] + x[:-1]) / 2, [x[-1]]])
    ey = np.concatenate([[y[0]], (y[1:] + y[:-1]) / 2, [y[-1]]])
    dx, dy = np.diff(ex), np.diff(ey)
    link = 1e8 if transfer is None else 1 / transfer**2
    wy = overlap(ey, 0, W / 2)
    source = link * np.outer(overlap(ex, -L / 2 - D, -L / 2), wy)
    drain = link * np.outer(overlap(ex, L / 2, L / 2 + D), wy)
    gx0 = dy[None, :] / np.diff(x)[:, None]
    gy0 = dx[:, None] / np.diff(y)[None, :]
    idx = np.arange(nx * ny).reshape(nx, ny)
    i1 = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    i2 = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    V = np.full((nx, ny), VD / 2)
    mid = nx // 2
    last = 0.0
    for _ in range(60):
        if overdrive is None:
            gx, gy = gx0, gy0
        else:
            s = overdrive - V
            gx = gx0 * 2 * s[1:] * s[:-1] / (s[1:] + s[:-1])
            gy = gy0 * 2 * s[:, 1:] * s[:, :-1] / (s[:, 1:] + s[:, :-1])
        g = np.concatenate([gx.ravel(), gy.ravel()])
        diag = (source + drain).ravel()
        diag = diag + np.bincount(i1, g, nx*ny) + np.bincount(i2, g, nx*ny)
        every = idx.ravel()
        A = coo_matrix((np.concatenate([diag, -g, -g]),
                        (np.concatenate([every, i1, i2]),
                         np.concatenate([every, i2, i1]))),
                       shape=(nx * ny, nx * ny)).tocsc()
        V = spsolve(A, (drain * VD).ravel(),
                    permc_spec="MMD_AT_PLUS_A").reshape(nx, ny)
        flux = gx[mid] * (V[mid + 1] - V[mid])
        total = 2 * flux.sum()
        if overdrive is None or abs(total - last) < 1e-6 * abs(total):
            return total, np.sum(flux * wy / dy) / flux.sum()
        last = total
    raise AssertionError("nonlinear film solution did not converge")


# ---------------- example inputs (rough typical values) ----------------
W, L, D = 500.0, 100.0, 200.0            # um
mu = 0.5                                 # cm^2/Vs
t_ox, eps_r = 100.0, 3.9                 # nm, SiO2
VT, VG, VD = 5.0, 25.0, 1.0              # V
rho_c = 0.1                              # ohm cm^2
temperature = 300.0                      # K
Vov = VG - VT
C = eps_r * const.epsilon_0 / (t_ox * 1e-9) * 1e-4      # F/cm^2
sheet = mu * C * Vov                                   # S per square

# ---------------- shape factor: map against film solution ----------------
S, data = solve_map(W, L, D)
F = S * L / W
S_coarse, _ = film_solution(W, L, D)
S_fine, share_fd = film_solution(W, L, D, refine=2)
share = midline_share(W, L, data)
assert abs(S_coarse / S - 1) < 0.01      # grid error, coarse
assert abs(S_fine / S - 1) < 0.004       # grid error, fine
assert abs(share_fd - share) < 0.01

# ---------------- nonlinear law and simulated extraction ----------------
VD_high = 15.0
I_high, _ = film_solution(W, L, D, overdrive=Vov, VD=VD_high)
law_high = S * (Vov * VD_high - VD_high**2 / 2)
assert abs(I_high / law_high - 1) < 0.015
I_up, _ = film_solution(W, L, D, overdrive=Vov + 1, VD=VD)
I_dn, _ = film_solution(W, L, D, overdrive=Vov - 1, VD=VD)
F_simulated = (I_up - I_dn) / 2 / VD * L / W
assert abs(F_simulated / F - 1) < 0.01

# ---------------- trends ----------------
ratios = [1, 2, 5, 10, 20]
F_ratio = [solve_map(r * L, L, D)[0] / r for r in ratios]
assert min(F_ratio) > 1 and np.all(np.diff(F_ratio) < 0)
depths = [50.0, 100.0, 200.0, 400.0, 800.0]
F_depth = [solve_map(W, L, q)[0] * L / W for q in depths]
assert np.all(np.diff(F_depth) > 0)
log_slope = (solve_map(L, L, 2000 * L)[0]
             - solve_map(L, L, 1000 * L)[0]) / np.log(2)
assert abs(log_slope / (2 / np.pi) - 1) < 0.01
overhangs = [10.0, 50.0, 100.0, 200.0, 1000.0]
F_over = [film_solution(W, L, D, overhang=e)[0] * L / W for e in overhangs]
assert F_over[0] > 1 and np.all(np.diff(F_over) > 0)
assert F_over[-1] < F * 1.01
S_double = solve_map(2 * W, L, D)[0]
F_difference = (S_double - S) * L / W
assert abs(F_difference - 1) < 0.5 * (F - 1)

# ---------------- contact resistance ----------------
LT = np.sqrt(rho_c * sheet) * 1e4                       # um


def S_retreated(a):
    return solve_map(W - 2 * a, L + 2 * a, D - 2 * a)[0]


loss_rule = 1 - S_retreated(LT) / S
S_contact, _ = film_solution(W, L, D, refine=2, transfer=LT)
loss_fd = 1 - S_contact / S_fine
assert abs(loss_fd / loss_rule - 1) < 0.2    # rule is leading order in LT
step = 0.05
slope_contact = ((1 + step) * S_retreated(LT * np.sqrt(1 + step))
                 - (1 - step) * S_retreated(LT * np.sqrt(1 - step))) / (2*step)
F_contact = slope_contact * L / W

# ---------------- other neglected effects ----------------
field = VG / (t_ox * 1e-7)                              # V/cm
barrier, m_ox = 3.0 * const.e, 0.42 * const.m_e         # rough values
E_SI = field * 100
B = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * const.e * const.hbar)
prefactor = const.e**3 * const.m_e / (8 * np.pi * const.h * m_ox * barrier)
J_tunnel = prefactor * E_SI**2 * np.exp(-B / E_SI) * 1e-4   # A/cm^2
density = C * Vov / const.e                             # 1/cm^2
kT = const.k * temperature
dos = const.m_e / (np.pi * const.hbar**2)               # 1/(J m^2), mass m_e
filling = density * 1e4 / (dos * kT)
C_channel = const.e**2 * dos * (1 - np.exp(-filling)) * 1e-4   # F/cm^2

I_true = mu * C * S * (Vov * VD - VD**2 / 2)
I_nominal = I_true / F

print(f"Electrode width W, gap L, depth D: {W:.0f}, {L:.0f}, {D:.0f} um")
print(f"True mobility (input): {mu:.2f} cm2/Vs")
print(f"SiO2 thickness, relative permittivity: {t_ox:.0f} nm, {eps_r:.1f}")
print(f"VG, VT, VD: {VG:.0f}, {VT:.0f}, {VD:.0f} V")
print(f"Gate capacitance: {C*1e9:.2f} nF/cm2")
print(f"Sheet conductance at VD->0: {sheet*1e6:.4f} uS per square")
print("Map parameters b, c, d (a=1): "
      + ", ".join(f"{q:.5g}" for q in data[1:]))
print(f"Nominal shape factor W/L: {W/L:.4f}")
print(f"Exact shape factor S: {S:.4f}")
print(f"Film solution S, coarse and fine: {S_coarse:.4f}, {S_fine:.4f}")
print(f"Inflation factor F: {F:.4f}")
print(f"Effective width S*L: {S*L:.1f} um")
print(f"Extracted mobility F*mu: {F*mu:.4f} cm2/Vs")
print(f"F from simulated transfer curve: {F_simulated:.4f}")
print(f"Drain current, full film: {I_true*1e6:.4f} uA")
print(f"Drain current, nominal W/L: {I_nominal*1e6:.4f} uA")
print(f"Midline share within |y|<W/2, map: {share:.4f}")
print(f"Midline share within |y|<W/2, film solution: {share_fd:.4f}")
print(f"S times that share (map): {S*share:.4f}")
print(f"Nonlinear current / law at VD={VD_high:.0f} V: {I_high/law_high:.5f}")
for r, f in zip(ratios, F_ratio):
    print(f"F at W/L={r} (L, D fixed): {f:.4f}")
for q, f in zip(depths, F_depth):
    print(f"F at D={q:.0f} um (W, L fixed): {f:.4f}")
for e, f in zip(overhangs, F_over):
    print(f"F with film overhang {e:.0f} um all round: {f:.3f}")
print(f"dS/dlnD for deep electrodes: {log_slope:.5f}; 2/pi: {2/np.pi:.5f}")
print(f"S at doubled width {2*W:.0f} um: {S_double:.4f}")
print(f"F left by the width-difference method, ideal contacts: {F_difference:.4f}")
print(f"Contact resistivity (rough input): {rho_c:.2f} ohm cm2")
print(f"Transfer length: {LT:.3f} um")
print(f"Current loss by contacts, edge rule: {100*loss_rule:.2f} %")
print(f"Current loss by contacts, film solution on the fine grid (not extrapolated): {100*loss_fd:.2f} %")
print(f"F from transconductance with contacts, rho_c independent of VG: {F_contact:.4f}")
print(f"Estimated oxide field VG/t_ox: {field*1e-6:.2f} MV/cm")
print("Tunnel barrier, oxide mass (rough): "
      f"{barrier/const.e:.1f} eV, {m_ox/const.m_e:.2f} m_e")
print(f"Zero-temperature Fowler-Nordheim leakage: {J_tunnel:.1e} A/cm2")
print(f"Channel electron density: {density:.3e} 1/cm2")
print(f"Density / (2D state density*kT), mass m_e, 300 K: {filling:.3f}")
print(f"Gate / channel capacitance: {100*C/C_channel:.3f} %")
print(f"Oxide thickness / gap: {t_ox*1e-3/L:.1e}")
print(f"Mean lateral field VD/L: {VD/(L*1e-4):.0f} V/cm")
print("ALL CHECKS PASSED")
```

Output:

```
Electrode width W, gap L, depth D: 500, 100, 200 um
True mobility (input): 0.50 cm2/Vs
SiO2 thickness, relative permittivity: 100 nm, 3.9
VG, VT, VD: 25, 5, 1 V
Gate capacitance: 34.53 nF/cm2
Sheet conductance at VD->0: 0.3453 uS per square
Map parameters b, c, d (a=1): 1752.3, 16101, 22838
Nominal shape factor W/L: 5.0000
Exact shape factor S: 7.2718
Film solution S, coarse and fine: 7.2816, 7.2739
Inflation factor F: 1.4544
Effective width S*L: 727.2 um
Extracted mobility F*mu: 0.7272 cm2/Vs
F from simulated transfer curve: 1.4563
Drain current, full film: 2.4483 uA
Drain current, nominal W/L: 1.6834 uA
Midline share within |y|<W/2, map: 0.6783
Midline share within |y|<W/2, film solution: 0.6782
S times that share (map): 4.9328
Nonlinear current / law at VD=15 V: 1.00106
F at W/L=1 (L, D fixed): 3.0676
F at W/L=2 (L, D fixed): 2.0689
F at W/L=5 (L, D fixed): 1.4544
F at W/L=10 (L, D fixed): 1.2406
F at W/L=20 (L, D fixed): 1.1283
F at D=50 um (W, L fixed): 1.3712
F at D=100 um (W, L fixed): 1.4075
F at D=200 um (W, L fixed): 1.4544
F at D=400 um (W, L fixed): 1.5113
F at D=800 um (W, L fixed): 1.5772
F with film overhang 10 um all round: 1.038
F with film overhang 50 um all round: 1.144
F with film overhang 100 um all round: 1.221
F with film overhang 200 um all round: 1.303
F with film overhang 1000 um all round: 1.432
dS/dlnD for deep electrodes: 0.63577; 2/pi: 0.63662
S at doubled width 1000 um: 12.4059
F left by the width-difference method, ideal contacts: 1.0268
Contact resistivity (rough input): 0.10 ohm cm2
Transfer length: 1.858 um
Current loss by contacts, edge rule: 3.35 %
Current loss by contacts, film solution on the fine grid (not extrapolated): 3.27 %
F from transconductance with contacts, rho_c independent of VG: 1.3822
Estimated oxide field VG/t_ox: 2.50 MV/cm
Tunnel barrier, oxide mass (rough): 3.0 eV, 0.42 m_e
Zero-temperature Fowler-Nordheim leakage: 8.4e-34 A/cm2
Channel electron density: 4.311e+12 1/cm2
Density / (2D state density*kT), mass m_e, 300 K: 0.399
Gate / channel capacitance: 0.157 %
Oxide thickness / gap: 1.0e-03
Mean lateral field VD/L: 100 V/cm
ALL CHECKS PASSED
```
